Dear colleague,

A polarizability taken from self-consistent-field (SCF) energies at three field strengths has two errors of its own: one grows with the field step, and the other grows as the step shrinks. I will show you that the SCF energy and the SCF dipole moment define the same polarizability, derive the two errors and the step that minimizes their sum, and then put in numbers for a model of H⁻.

## What I assume

I use atomic units, with energies in hartree ($E_h$), lengths in bohr ($a_0$) and fields in $E_h/(ea_0)$. A uniform static field $F$ points along $z$. The nuclei, of charges $Z_A$, are clamped, and the origin is fixed. The dipole operator is $\hat\mu=\mu_{\rm n}-\sum_i z_i$, where $\mu_{\rm n}=\sum_A Z_Az_A$ and $i$ runs over the electrons. The nonrelativistic Hamiltonian is

$$\hat H(F)=\hat H(0)-F\hat\mu=\hat H(0)+F\sum_i z_i-F\mu_{\rm n},$$

so each electron acquires the term $+\mathbf F\cdot\mathbf r$. I need three further premises.

1. The state is a closed-shell determinant of real, doubly occupied orbitals.
2. The orbitals are expanded in a finite set of real, linearly independent functions $\chi_a$ that do not depend on $F$.
3. At $F=0$ the energy has a minimum whose Hessian, with respect to rotations between occupied and unoccupied orbitals, is positive definite. At other fields I follow the stationary solution that grows continuously from this minimum.

The energy is analytic in the rotation parameters and in $F$. By premise 3 and the implicit function theorem, the solution and its energy $E(F)$ are therefore analytic in an interval around $F=0$. All fields below are taken within that interval.

## The stationary energy

Let the columns of $\mathbf C$ hold the coefficients of the occupied orbitals, and let $\mathbf S$ be the overlap matrix of the basis. Orthonormality means $\mathbf C^{T}\mathbf S\mathbf C=\mathbf 1$, and the density matrix is $\mathbf D=2\mathbf C\mathbf C^{T}$. Write $\mathbf h$ for the matrix of kinetic energy plus nuclear attraction, $\mathbf z$ for the matrix of the coordinate $z$, and

$$(ab|cd)=\iint\frac{\chi_a(1)\chi_b(1)\,\chi_c(2)\chi_d(2)}{r_{12}}\,\mathrm d^3r_1\,\mathrm d^3r_2 .$$

The Slater–Condon rules give the energy of the determinant as

$$E=\operatorname{Tr}\mathbf D(\mathbf h+F\mathbf z)+\tfrac12\operatorname{Tr}\mathbf D\,\mathbf G(\mathbf D)+V_{\rm nn}-F\mu_{\rm n},\tag{1}$$

where $V_{\rm nn}$ is the nuclear repulsion and

$$G_{ab}(\mathbf D)=\sum_{cd}D_{cd}\left[(ab|cd)-\tfrac12(ac|bd)\right].$$

The permutation symmetry of the integrals implies $\operatorname{Tr}\mathbf D_1\mathbf G(\mathbf D_2)=\operatorname{Tr}\mathbf D_2\mathbf G(\mathbf D_1)$ for symmetric matrices $\mathbf D_1$ and $\mathbf D_2$. The two terms that arise on varying the electron repulsion are thus equal, and they cancel the factor $\tfrac12$. At fixed field,

$$\delta E=\operatorname{Tr}\mathbf f\,\delta\mathbf D=4\operatorname{Tr}\delta\mathbf C^{T}\mathbf f\,\mathbf C,\qquad \mathbf f=\mathbf h+F\mathbf z+\mathbf G(\mathbf D),\tag{2}$$

with $\mathbf f$ the Fock matrix. To impose orthonormality I subtract $2\operatorname{Tr}\boldsymbol\varepsilon(\mathbf C^{T}\mathbf S\mathbf C-\mathbf 1)$ from $E$. The multiplier matrix $\boldsymbol\varepsilon$ is symmetric because the constraint is. Stationarity for arbitrary $\delta\mathbf C$ then gives the Roothaan equations,

$$\mathbf f\,\mathbf C=\mathbf S\,\mathbf C\,\boldsymbol\varepsilon.\tag{3}$$

## Energy and dipole agree

Let a prime denote the derivative with respect to $F$ along the solution. By premise 2 the integrals are constants, so (1) changes through its explicit factors of $F$ and through $\mathbf C$. With (2),

$$E'=\operatorname{Tr}\mathbf D\mathbf z-\mu_{\rm n}+4\operatorname{Tr}\mathbf C'^{T}\mathbf f\,\mathbf C.$$

The last term describes the relaxation of the orbitals. Insert (3), and use the symmetry of $\boldsymbol\varepsilon$ to replace the matrix that multiplies it by its symmetric part:

$$4\operatorname{Tr}\mathbf C'^{T}\mathbf S\mathbf C\boldsymbol\varepsilon
=2\operatorname{Tr}\left(\mathbf C'^{T}\mathbf S\mathbf C+\mathbf C^{T}\mathbf S\mathbf C'\right)\boldsymbol\varepsilon
=2\operatorname{Tr}\left(\mathbf C^{T}\mathbf S\mathbf C\right)'\boldsymbol\varepsilon=0 .$$

The second equality uses $\mathbf S'=0$, and the third uses $\mathbf C^{T}\mathbf S\mathbf C=\mathbf 1$ at every field. What remains is

$$-\frac{\mathrm dE}{\mathrm dF}=\mu_{\rm n}-\operatorname{Tr}\mathbf D\mathbf z=\langle\hat\mu\rangle\equiv\mu(F).\tag{4}$$

This is the Hellmann–Feynman theorem for the SCF energy. Its proof used self-consistency and a field-independent basis, and it made no use of completeness. Equation (4) is therefore exact in a basis of any size, at every field in the interval.

## The error of a finite step

I define the polarizability $\alpha$ and the hyperpolarizabilities $\beta$ and $\gamma$ by the Taylor convention

$$E(F)=E(0)-\mu_0F-\frac{\alpha}{2}F^2-\frac{\beta}{6}F^3-\frac{\gamma}{24}F^4-\dots\tag{5}$$

These coefficients belong to the SCF model in the chosen basis, and by "error" I mean a departure from this $\alpha$. By (4) the dipole has the same coefficients:

$$\mu(F)=\mu_0+\alpha F+\frac{\beta}{2}F^2+\frac{\gamma}{6}F^3+\dots\tag{6}$$

Now take a step $F>0$ and add the series (5) at $+F$ and $-F$. The odd powers cancel and the even ones double, so that

$$E(F)+E(-F)-2E(0)=-\alpha F^2-\frac{\gamma}{12}F^4+O(F^6).$$

The three-energy estimate of the polarizability is then

$$\alpha_E(F)\equiv-\frac{E(F)+E(-F)-2E(0)}{F^2}=\alpha+\frac{\gamma}{12}F^2+O(F^4).\tag{7}$$

If you prefer to work with dipoles, subtract the series (6) at the same two fields. This time the even powers cancel:

$$\alpha_\mu(F)\equiv\frac{\mu(F)-\mu(-F)}{2F}=\alpha+\frac{\gamma}{6}F^2+O(F^4).\tag{8}$$

The two estimates share the limit $\alpha$, but the leading step error of the second is twice that of the first. A difference between them at finite $F$ is thus consistent with (4), and you can use it: $\alpha_\mu-\alpha_E=\gamma F^2/12+O(F^4)$ measures the step error of $\alpha_E$, and $2\alpha_E-\alpha_\mu=\alpha+O(F^4)$ removes its leading term.

## Noise and the best step

Suppose that each of the three energies has an error of magnitude at most $d$, from rounding or from stopping the iterations. The energies enter (7) with weights $1$, $1$ and $-2$, so the numerator can be wrong by $4d$. That limit is reached when the errors at $\pm F$ both have magnitude $d$ and the same sign, and the error at zero field is equal and opposite. Either overall sign is allowed, so the noise can add to the step error.

I take $\gamma\ne0$ and keep the leading step error in (7). The worst-case error of $\alpha_E$ is then

$$\Delta(F)=\frac{|\gamma|}{12}F^2+\frac{4d}{F^2}.\tag{9}$$

Its derivative, $|\gamma|F/6-8d/F^3$, vanishes at one positive field, and its second derivative is positive. The best step and the least worst-case error are therefore

$$\boxed{F_*^4=\frac{48\,d}{|\gamma|},\qquad \Delta_*=\Delta(F_*)=2\sqrt{\frac{|\gamma|\,d}{3}}}\tag{10}$$

At $F_*$ the two terms of (9) are equal. Dividing (9) by $\Delta_*$ shows what another step costs you:

$$\frac{\Delta(F)}{\Delta_*}=\frac12\left[\left(\frac{F}{F_*}\right)^2+\left(\frac{F_*}{F}\right)^2\right].\tag{11}$$

By (10), a large $|\gamma|$ shortens the best step as $|\gamma|^{-1/4}$ and raises the attainable error as $|\gamma|^{1/2}$. To keep $\Delta_*$ within a tolerance $\tau$ you need

$$d\le\frac{3\tau^2}{4|\gamma|},\tag{12}$$

and at the largest allowed $d$ the best step is $\sqrt{6\tau/|\gamma|}$.

You can also obtain a bound that includes the higher terms of (7). Let $\Gamma$ be the maximum of $|E''''|$ on a fixed interval that contains $\pm F$. Taylor's theorem bounds the remainder after the cubic term of (5) by $\Gamma F^4/24$ at each of the two fields, so $|\alpha_E-\alpha|\le\Gamma F^2/12$. Equation (9) with $\Gamma$ in place of $|\gamma|$ is thus an upper bound on the whole error.

The factor 48 belongs to the worst-case criterion. If instead the three errors are independent, with zero mean and standard deviation $\sigma$, the numerator of (7) has variance $(1+1+4)\sigma^2$. The mean square error is then $\gamma^2F^4/144+6\sigma^2/F^4$, which is least at $F^4=12\sqrt6\,\sigma/|\gamma|$.

## A numerical illustration: H⁻ in three functions

Put the proton at the origin and take one Slater function each of $s$, $p_z$ and $d_{z^2}$ symmetry:

$$\chi_l=N_l\,r^l e^{-\zeta_l r}\,Y_{l0},\qquad N_l^2=\frac{(2\zeta_l)^{2l+3}}{(2l+2)!},\qquad l=0,1,2 .$$

They are orthonormal. I choose $\zeta_0=11/16$, which minimizes the zero-field energy $\zeta_0^2-2\zeta_0+\tfrac58\zeta_0$ of two electrons in $\chi_0$. For the other two functions I assume a diffuse common exponent, $\zeta_1=\zeta_2=$ 0.3. All numbers below belong to this model of the ion.

The matrix $\mathbf h$ is diagonal, with $h_{ll}=\zeta_l^2/2-\zeta_l/(l+1)$. With the angular factors $a^L_{ij}=\int Y_{i0}P_L(\cos\theta)Y_{j0}\,\mathrm d\Omega$, where $P_L$ is a Legendre polynomial, the dipole integrals are

$$z_{ij}=a^1_{ij}N_iN_j\frac{(i+j+3)!}{(\zeta_i+\zeta_j)^{i+j+4}},$$

and parity and the triangle rule leave $z_{01}$ and $z_{12}$ with their transposes. For the repulsion integrals I expand $1/r_{12}$ in multipoles, call the ratio of the smaller to the larger radius $t$, and integrate over the larger radius:

$$(ij|kl)=N_iN_jN_kN_l\,(m+n)!\sum_L a^L_{ij}a^L_{kl}\int_0^1\left[\frac{t^{\,n+L}}{(u+vt)^{m+n+1}}+\frac{t^{\,m+L}}{(v+ut)^{m+n+1}}\right]\mathrm dt .$$

Here $m=i+j+2$, $n=k+l+2$, $u=\zeta_i+\zeta_j$ and $v=\zeta_k+\zeta_l$.

The occupied orbital is $\sum_l c_l\chi_l$, with $c_0=\sqrt{1-c_1^2-c_2^2}$, and (1) becomes

$$E=2\sum_{ij}c_ic_j\,(h_{ij}+Fz_{ij})+\sum_{ijkl}c_ic_jc_kc_l\,(ij|kl).\tag{13}$$

Inversion reverses $F$ and $c_1$ and leaves $E$ unchanged. Hence $E(-F)=E(F)$, the amplitude $c_1$ is of order $F$, and $c_2$ is of order $F^2$. Expanding (13) with this counting gives

$$E=E(0)+A_1c_1^2+4Fz_{01}c_1+\left[Bc_1^4-2Fz_{01}c_1^3+A_2c_2^2+Qc_1^2c_2+4Fz_{12}c_1c_2\right]+O(F^6),$$

where

$$\begin{aligned}
A_l&=2(h_{ll}-h_{00})-2(00|00)+2(00|ll)+4(0l|0l),\\
B&=(00|00)+(11|11)-2(00|11)-4(01|01),\\
Q&=4(02|11)+8(01|12).
\end{aligned}$$

The values $A_1=$ 0.159 and $A_2=$ 0.135 are positive, so premise 3 holds.

The second-order part is least at $c_1=-2z_{01}F/A_1$, where it equals $-4z_{01}^2F^2/A_1$. Because it is stationary there, the $F^3$ correction to $c_1$ first affects the energy at order $F^6$. Eliminating $F$ in favour of $c_1$ turns the bracket into

$$(A_1+B)c_1^4+A_2c_2^2+Mc_1^2c_2,\qquad M=Q-\frac{2A_1z_{12}}{z_{01}},$$

which is least at $c_2=-Mc_1^2/(2A_2)$. Comparison with (5) now gives both coefficients without any finite difference:

$$\alpha=\frac{8z_{01}^2}{A_1},\qquad \gamma=384\left(\frac{z_{01}}{A_1}\right)^4\left(\frac{M^2}{4A_2}-A_1-B\right).$$

With $z_{01}=$ 0.958, $z_{12}=$ 4.71, $B=$ 0.221 and $Q=$ 0.0577, I find $\alpha=$ 46.12 and $\gamma=$ 1.94 × 10⁶ atomic units. With so large a $\gamma$, the leading step error reaches one per cent of $\alpha$ at a field of 0.00169 atomic units.

Assume now an energy noise of $d=$ 1 × 10⁻⁸ hartree. Equation (10) gives $F_*=$ 7.06 × 10⁻⁴ atomic units, or 3.63 × 10⁸ V/m, and $\Delta_*=$ 0.161, which is 0.35 per cent of $\alpha$.

To check these results I minimize the full energy (13) numerically at each field. At $F_*$ the expectation dipole, $-4(z_{01}c_0c_1+z_{12}c_1c_2)$, is 0.0326546. The slope $-\mathrm dE/\mathrm dF$, taken from reoptimized energies at $F_*\pm$ 7.1 × 10⁻⁷, is 0.0326546, in agreement with (4). The table gives the step errors of the minimized solutions in atomic units, and its last column is the worst case $|\alpha_E-\alpha|+4d/F^2$.

| Step | $F$ | $\alpha_E-\alpha$ | $\gamma F^2/12$ | $\alpha_\mu-\alpha$ | $4d/F^2$ | Worst case |
|---|---|---|---|---|---|---|
| $F_*/4$ | 1.76 × 10⁻⁴ | 0.00502 | 0.00502 | 0.0100 | 1.29 | 1.29 |
| $F_*$ | 7.06 × 10⁻⁴ | 0.0804 | 0.0804 | 0.161 | 0.0804 | 0.161 |
| $4F_*$ | 0.00282 | 1.30 | 1.29 | 2.62 | 0.00502 | 1.31 |

At $F_*$ the step errors of the energy and dipole estimates match $\gamma F^2/12$ and $\gamma F^2/6$ to within one per cent. A step four times too small or too large raises the worst-case error about eightfold, as (11) predicts. If you want this model's polarizability to within $\tau=$ 0.01 atomic units in the worst case, (12) tells you to ask me for energies good to 3.9 × 10⁻¹¹ hartree, computed with a step of 1.8 × 10⁻⁴ atomic units.